# Relaxing polar moire domains: a descent scheme and its wall-energy limit: a program that tests the result

```python
"""Relaxation of polar moire domains in a twisted bilayer of two equal layers.

Results under test
  * The step u <- u - (K + tau)^-1 R lowers the energy at every step by at
    least <R (K + tau)^-1 R>/2, if tau bounds the stacking curvature above.
  * At small twist the energy of a moire cell tends to 3*gamma*L + E_node with
    gamma = a*sqrt(mu*c1)*(3/pi - 1/sqrt(3)).

Symbols: b = theta z x r + u is the local stacking, u the relative displacement
(half in each layer), K the elastic operator, R the energy gradient, L = a/theta
the moire period, c1 the saddle energy above the polar minima, mu and lam the
Lame constants of one layer, P0 the polarization of a domain.
Internal units: nm, eV, V, elementary charge.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2, fft2, ifft2, fftshift, ifftshift
from scipy.integrate import quad
from scipy.sparse.linalg import LinearOperator, eigsh

a = 0.25
mu, lam = 700.0, 350.0
c1 = 0.04
P0_pC_per_m = 2.0
P0 = P0_pC_per_m * 1e-12 / const.e * 1e-9
MV_PER_CM = 0.1                                  # in V/nm

lattice = a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
recip = 2 * np.pi * np.linalg.inv(lattice).T
star = np.array([recip[0], recip[1], -recip[0] - recip[1]])
G = np.linalg.norm(star[0])
P_SCALE = 2 * P0 / (3 * np.sqrt(3))
rng = np.random.default_rng(7)


class MoireCell:
    """Periodic moire cell on an odd n x n grid, with an out-of-plane field."""

    def __init__(self, theta_deg, n, field=0.0):
        assert n % 2 == 1
        self.n, self.theta = n, np.radians(theta_deg)
        self.f = field * P_SCALE
        self.A = np.column_stack((lattice[:, 1], -lattice[:, 0])) / self.theta
        self.L = np.linalg.norm(self.A[0])
        self.area = abs(np.linalg.det(self.A))
        g = 2 * np.pi * np.linalg.inv(self.A).T
        s1, s2 = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")
        self.b0 = np.array([s1 * lattice[0, i] + s2 * lattice[1, i]
                            for i in range(2)])
        m1 = np.fft.fftfreq(n, 1 / n)[:, None]
        m2 = np.fft.rfftfreq(n, 1 / n)[None, :]
        self.q = np.array([m1 * g[0, i] + m2 * g[1, i] for i in range(2)])
        qx, qy = self.q
        self.q2 = qx**2 + qy**2
        self.K = (0.5 * ((lam + mu) * qx**2 + mu * self.q2),
                  0.5 * (lam + mu) * qx * qy,
                  0.5 * ((lam + mu) * qy**2 + mu * self.q2))
        self.tau = 1.5 * G**2 * np.hypot(2 * c1, self.f)
        xx, xy, yy = self.K[0] + self.tau, self.K[1], self.K[2] + self.tau
        det = xx * yy - xy**2
        self.M = (xx, xy, yy)
        self.Minv = (yy / det, -xy / det, xx / det)
        self.weight = np.where(m2 == 0, 1.0, 2.0)

    @staticmethod
    def apply(T, vh):
        return np.array([T[0] * vh[0] + T[1] * vh[1],
                         T[1] * vh[0] + T[2] * vh[1]])

    def inner(self, vh, wh):
        """Cell average of v.w from the half spectra."""
        return np.sum(self.weight * (vh.conj() * wh).real) / self.n**4

    def real(self, vh):
        return irfft2(vh, s=(self.n, self.n))

    def energy_and_residual(self, uh):
        phase = np.tensordot(star, self.b0 + self.real(uh), 1)
        c, s = np.cos(phase), np.sin(phase)
        stacking = np.mean(2 * c1 * (c.sum(0) + 1.5) - self.f * s.sum(0))
        slope = np.tensordot(star.T, -2 * c1 * s - self.f * c, 1)
        kuh = self.apply(self.K, uh)
        return stacking + 0.5 * self.inner(uh, kuh), kuh + rfft2(slope)

    def polarization(self, u):
        return P_SCALE * np.sin(np.tensordot(star, self.b0 + u, 1)).sum(0)


def stacking_hessian(b, f=0.0):
    phase = np.tensordot(star, b, 1)
    amplitude = -(2 * c1 * np.cos(phase) - f * np.sin(phase))
    return np.einsum("ji,jk,j...->ik...", star, star, amplitude)


def relax(cell, u, tol=1e-8, max_steps=8000):
    """Preconditioned descent; the guaranteed decrease is asserted each step."""
    uh, bound, history = rfft2(u), np.inf, []
    for _ in range(max_steps):
        energy, rh = cell.energy_and_residual(uh)
        assert energy <= bound + 1e-13           # allowance for rounding only
        history.append(np.sqrt(cell.inner(rh, rh)) / (c1 * G))
        if history[-1] < tol:
            return cell.real(uh), energy, history
        dh = -cell.apply(cell.Minv, rh)
        bound = energy + 0.5 * cell.inner(rh, dh)
        uh = uh + dh
    raise AssertionError("relaxation did not converge")


def resample(u, n):
    """Fourier interpolation from one odd grid to an equal or finer odd grid."""
    m = u.shape[-1]
    pad = (n - m) // 2
    spectrum = fftshift(fft2(u), axes=(-2, -1))
    spectrum = np.pad(spectrum, ((0, 0), (pad, pad), (pad, pad)))
    return ifft2(ifftshift(spectrum, axes=(-2, -1))).real * (n / m)**2


# ---- elastic energy from the strains of the two separate layers
cell = MoireCell(0.5, 21)
u = 0.01 * rng.standard_normal((2, 21, 21))
uh = rfft2(u)
two_layers = 0.0
for sign in (0.5, -0.5):
    grad = np.array([[cell.real(1j * cell.q[i] * sign * uh[j])
                      for j in range(2)] for i in range(2)])
    strain = 0.5 * (grad + grad.transpose(1, 0, 2, 3))
    trace = strain[0, 0] + strain[1, 1]
    two_layers += np.mean(lam / 2 * trace**2 + mu * (strain**2).sum((0, 1)))
operator_energy = 0.5 * cell.inner(uh, cell.apply(cell.K, uh))
assert abs(two_layers / operator_energy - 1) < 1e-10

# ---- gradient by finite differences, with a field switched on
cell = MoireCell(0.5, 21, 1.0 * MV_PER_CM)
vh = rfft2(rng.standard_normal((2, 21, 21)))
h = 1e-5
numeric = (cell.energy_and_residual(uh + h * vh)[0]
           - cell.energy_and_residual(uh - h * vh)[0]) / (2 * h)
analytic = cell.inner(cell.energy_and_residual(uh)[1], vh)
assert abs(numeric - analytic) < 1e-6 * max(1.0, abs(analytic))

# ---- stacking curvature never exceeds tau; the bound is reached at the saddle
for field in (0.0, 1.0 * MV_PER_CM):
    probe = MoireCell(1.0, 61, field)
    hess = stacking_hessian(probe.b0, probe.f).transpose(2, 3, 0, 1)
    assert np.linalg.eigvalsh(hess).max() <= probe.tau * (1 + 1e-12)
saddle_ratio = (np.linalg.eigvalsh(stacking_hessian(lattice[0] / 2)).max()
                / (3 * c1 * G**2))
assert abs(saddle_ratio - 1) < 1e-12

# ---- large twist: weak relaxation
cell = MoireCell(8.0, 15)
_, W_large, _ = relax(cell, np.zeros((2, 15, 15)))
gain_large = 3 * c1 - W_large
gain_formula = 6 * c1**2 / (mu * cell.theta**2)
assert abs(gain_large / gain_formula - 1) < 0.01

# ---- one-dimensional wall
gamma = a * np.sqrt(mu * c1) * (3 / np.pi - 1 / np.sqrt(3))
width = a / (2 * np.sqrt(3)) * np.sqrt(mu / c1)
second_star = np.array([star[0] - star[1], star[1] - star[2], star[2] - star[0]])


def wall_by_quadrature(c2):
    step = (lattice[0] + lattice[1]) / 3

    def integrand(t):
        b = (1 + t) * step
        v = 2 * c1 * (np.cos(star @ b).sum() + 1.5)
        v += 2 * c2 * (np.cos(second_star @ b).sum() - 3)
        return np.sqrt(mu * max(v, 0.0)) * np.linalg.norm(step)
    return quad(integrand, 0, 1, epsabs=1e-9)[0]


assert abs(wall_by_quadrature(0.0) / gamma - 1) < 1e-6
star_shift = wall_by_quadrature(-0.01 * c1) / gamma - 1

# ---- continuation through small twist angles
angles = [1.0, 0.5, 0.25, 0.125, 0.0625]
grids = [45, 45, 75, 135, 243]
runs, u = {}, np.zeros((2, 45, 45))
fine = MoireCell(1.0, 243)


def polar_fraction(u):
    return np.mean(np.abs(fine.polarization(resample(u, 243))) > 0.9 * P0)


rigid_fraction = polar_fraction(np.zeros((2, 45, 45)))
for theta, n in zip(angles, grids):
    cell = MoireCell(theta, n)
    u, W, hist = relax(cell, resample(u, n))
    assert abs(cell.polarization(u).mean()) < 1e-6 * P0
    runs[theta] = dict(cell=cell, u=u, W=W, hist=hist, E=W * cell.area,
                       frac=polar_fraction(u))
fractions = [runs[t]["frac"] for t in angles]
assert all(x < y for x, y in zip([rigid_fraction] + fractions, fractions))
slopes = {}
for big, small in zip(angles, angles[1:]):
    slopes[small] = ((runs[small]["E"] - runs[big]["E"])
                     / (3 * (runs[small]["cell"].L - runs[big]["cell"].L)))
assert abs(slopes[0.0625] / gamma - 1) < 1e-4
assert abs(slopes[0.0625] / gamma - 1) < abs(slopes[0.5] / gamma - 1)

# ---- wall profile cut from the two-dimensional solution at the smallest twist
cell, u = runs[0.0625]["cell"], runs[0.0625]["u"]
along = cell.A[0] / cell.L
across = np.array([-along[1], along[0]])
x = np.linspace(-25, 25, 41)
s = (cell.A[0] / 2 + x[:, None] * across) @ np.linalg.inv(cell.A)
freq = np.fft.fftfreq(cell.n, 1 / cell.n)
wave = [np.exp(2j * np.pi * np.outer(s[:, i], freq)) for i in range(2)]
u_line = np.einsum("pi,cij,pj->pc", wave[0], fft2(u) / cell.n**2, wave[1],
                   optimize=True).real
b_line = s @ lattice + u_line
kappa = G * np.sqrt(c1 / mu)
psi = 2 * np.arctan(np.tanh(np.sqrt(3) * kappa * x / 2) / np.sqrt(3))
profile_error = np.abs(b_line @ along + 2 / G * psi).max()
assert profile_error < 1e-4
assert np.abs(b_line @ across - lattice[0] @ across / 2).max() < 1e-4

# ---- cold start reaches the same state
cell = runs[0.125]["cell"]
_, W_cold, hist_cold = relax(cell, np.zeros((2, cell.n, cell.n)))
assert abs(W_cold - runs[0.125]["W"]) < 1e-10

# ---- grid convergence at 0.25 degree
grid_errors = {}
for n in (21, 31, 45):
    W_n = relax(MoireCell(0.25, n), np.zeros((2, n, n)))[1]
    grid_errors[n] = abs(W_n / runs[0.25]["W"] - 1)
assert grid_errors[21] > grid_errors[31] > grid_errors[45]
assert grid_errors[45] < 1e-4

# ---- local contraction factors at 0.5 degree, and a random perturbation
cell, u = runs[0.5]["cell"], runs[0.5]["u"]
n, size = cell.n, 2 * cell.n**2
local = cell.tau * np.eye(2)[:, :, None, None] - stacking_hessian(cell.b0 + u)


def operator(function):
    return LinearOperator((size, size), dtype=float, matvec=lambda v: function(
        np.asarray(v).reshape(2, n, n)).ravel())


factors = eigsh(
    operator(lambda v: np.einsum("ikxy,kxy->ixy", local, v)), k=6, which="LA",
    M=operator(lambda v: cell.real(cell.apply(cell.M, rfft2(v)))),
    Minv=operator(lambda v: cell.real(cell.apply(cell.Minv, rfft2(v)))),
    v0=rng.standard_normal(size), tol=1e-9, return_eigenvectors=False)
factors = np.sort(factors)[::-1]
assert np.abs(factors[:2] - 1).max() < 1e-5 and factors[2] < 0.999
_, W_kick, hist_kick = relax(
    cell, u + 0.005 * rng.standard_normal(u.shape), tol=1e-9)
kick_rate = hist_kick[-1] / hist_kick[-2]
assert abs(W_kick - runs[0.5]["W"]) < 1e-10
assert abs(kick_rate - factors[2]) < 0.01

# ---- response to an out-of-plane field: <P> = -dW/dE
field, dfield = 1.0 * MV_PER_CM, 0.1 * MV_PER_CM
response = {}
for theta in (0.5, 0.25):
    n, start = runs[theta]["cell"].n, runs[theta]["u"]
    energies = {}
    for E in (field, field - dfield, field + dfield):
        cell = MoireCell(theta, n, E)
        start, energies[E], hist = relax(cell, start)
        if E == field:
            mean_P, steps = cell.polarization(start).mean(), len(hist) - 1
    slope = -(energies[field + dfield] - energies[field - dfield]) / (2 * dfield)
    assert mean_P > 0 and abs(slope / mean_P - 1) < 0.01
    response[theta] = (mean_P / P0, slope / P0, steps)
assert response[0.25][0] > response[0.5][0]

# ---- neglected effects, for the relaxed map at 0.125 degree
qt, dt = 1.3, 0.7


def field_density(z):
    e1, e2 = np.exp(-qt * abs(z - dt / 2)), np.exp(-qt * abs(z + dt / 2))
    phi = (e1 - e2) / (2 * qt)
    dphi = (-np.sign(z - dt / 2) * e1 + np.sign(z + dt / 2) * e2) / 2
    return 0.5 * (qt**2 * phi**2 + dphi**2)


sheet = sum(quad(field_density, lo, hi)[0] for lo, hi in
            ((-25, -dt / 2), (-dt / 2, dt / 2), (dt / 2, 25)))
assert abs(sheet / ((1 - np.exp(-qt * dt)) / (2 * qt)) - 1) < 1e-7

cell, u, W = (runs[0.125][key] for key in ("cell", "u", "W"))
eps0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
spacing = 0.33                                   # rough layer distance, nm
qd = np.sqrt(cell.q2) * spacing
qd[0, 0] = 1e-12
Ph = rfft2(cell.polarization(u))
nonlocal_part = (-np.expm1(-qd) / qd - 1) / (2 * eps0 * spacing)
W_electro = np.sum(cell.weight * np.abs(Ph)**2 * nonlocal_part) / cell.n**4
bending_rigidity, height_AA = 1.0, 0.03          # rough, eV and nm
height = height_AA * (np.cos(np.tensordot(star, cell.b0 + u, 1)).sum(0)
                      + 1.5) / 4.5
laplacian = cell.real(-cell.q2 * rfft2(height))
W_bend = bending_rigidity / 4 * np.mean(laplacian**2)
kT = const.k * 300 / const.e
crossover = np.degrees(3 * c1 * a / (2 * np.sqrt(3) * gamma))

print(f"lattice constant a = {a} nm; domain polarization = {P0_pC_per_m} pC/m")
print(f"Lame constants mu, lambda = {mu:.0f}, {lam:.0f} eV/nm^2")
print(f"saddle energy c1 = {1e3*c1:.1f} meV/nm^2; AA energy = {9e3*c1:.0f} meV/nm^2")
print(f"|G| = {G:.3f} 1/nm; tau at zero field = {3*c1*G**2:.2f} eV/nm^4")
print(f"largest saddle curvature / tau = {saddle_ratio:.6f}")
print(f"8 deg: energy gain, relaxed = {1e3*gain_large:.5f} meV/nm^2")
print(f"8 deg: energy gain, formula = {1e3*gain_formula:.5f} meV/nm^2")
print(f"wall energy, closed form = {gamma:.6f} eV/nm")
print(f"wall width, closed form = {width:.3f} nm")
print(f"twist where wall network equals rigid energy = {crossover:.3f} deg")
print(f"rigid moire: energy = {3e3*c1:.1f} meV/nm^2, polar area = {rigid_fraction:.3f}")
for t in angles:
    r = runs[t]
    L = r["cell"].L
    print(f"{t} deg: L = {L:.2f} nm, grid {r['cell'].n}, steps {len(r['hist'])-1}, "
          f"W = {1e3*r['W']:.4f} meV/nm^2")
    print(f"   E_cell/(3L) = {r['E']/(3*L):.6f} eV/nm, E_cell-3*gamma*L = "
          f"{r['E']-3*gamma*L:.5f} eV, polar area = {r['frac']:.3f}")
for t in angles[1:]:
    print(f"wall energy from {2*t} and {t} deg = {slopes[t]:.7f} eV/nm, "
          f"relative error {slopes[t]/gamma-1:.1e}")
print(f"largest wall profile deviation at 0.0625 deg = {profile_error:.1e} nm")
print(f"0.125 deg: cold start steps = {len(hist_cold)-1}")
for n, err in grid_errors.items():
    print(f"0.25 deg, grid {n} (spacing {runs[0.25]['cell'].L/n:.2f} nm): "
          f"relative energy error {err:.1e}")
print("0.5 deg: contraction factors = " + ", ".join(f"{v:.5f}" for v in factors))
print(f"0.5 deg: observed factor, random start = {kick_rate:.5f}, "
      f"steps {len(hist_kick)-1}")
sym = runs[0.5]["hist"]
print(f"0.5 deg: observed factor, symmetric start = {sym[-1]/sym[-2]:.5f}")
for t, (direct, derivative, steps) in response.items():
    print(f"{t} deg, 1 MV/cm: <P>/P0 = {direct:.5f}, from energy slope = "
          f"{derivative:.5f}, steps {steps}")
print(f"nonlocal electrostatic energy / W at 0.125 deg = {100*W_electro/W:.3f} %")
print(f"bending energy / W at 0.125 deg = {100*W_bend/W:.5f} %")
print(f"second star of -1 % of c1 changes wall energy by {100*star_shift:.2f} %")
print(f"peak engineering shear of each layer in a straight wall = {100*np.sqrt(c1/mu):.3f} %")
print(f"wall width / lattice constant = {width/a:.1f}")
print(f"kT at 300 K / (wall energy x width) = {kT/(gamma*width):.4f}")
print("every check passed")
```

Running it gives:

```
lattice constant a = 0.25 nm; domain polarization = 2.0 pC/m
Lame constants mu, lambda = 700, 350 eV/nm^2
saddle energy c1 = 40.0 meV/nm^2; AA energy = 360 meV/nm^2
|G| = 29.021 1/nm; tau at zero field = 101.06 eV/nm^4
largest saddle curvature / tau = 1.000000
8 deg: energy gain, relaxed = 0.70137 meV/nm^2
8 deg: energy gain, formula = 0.70346 meV/nm^2
wall energy, closed form = 0.499491 eV/nm
wall width, closed form = 9.547 nm
twist where wall network equals rigid energy = 0.993 deg
rigid moire: energy = 120.0 meV/nm^2, polar area = 0.057
1.0 deg: L = 14.32 nm, grid 45, steps 17, W = 86.1778 meV/nm^2
   E_cell/(3L) = 0.356342 eV/nm, E_cell-3*gamma*L = -6.15135 eV, polar area = 0.133
0.5 deg: L = 28.65 nm, grid 45, steps 26, W = 52.4823 meV/nm^2
   E_cell/(3L) = 0.434025 eV/nm, E_cell-3*gamma*L = -5.62633 eV, polar area = 0.325
0.25 deg: L = 57.30 nm, grid 75, steps 38, W = 28.2359 meV/nm^2
   E_cell/(3L) = 0.467019 eV/nm, E_cell-3*gamma*L = -5.58148 eV, polar area = 0.577
0.125 deg: L = 114.59 nm, grid 135, steps 41, W = 14.6088 meV/nm^2
   E_cell/(3L) = 0.483255 eV/nm, E_cell-3*gamma*L = -5.58145 eV, polar area = 0.763
0.0625 deg: L = 229.18 nm, grid 243, steps 41, W = 7.4271 meV/nm^2
   E_cell/(3L) = 0.491373 eV/nm, E_cell-3*gamma*L = -5.58145 eV, polar area = 0.871
wall energy from 1.0 and 0.5 deg = 0.5117083 eV/nm, relative error 2.4e-02
wall energy from 0.5 and 0.25 deg = 0.5000124 eV/nm, relative error 1.0e-03
wall energy from 0.25 and 0.125 deg = 0.4994908 eV/nm, relative error 4.5e-07
wall energy from 0.125 and 0.0625 deg = 0.4994906 eV/nm, relative error 3.1e-11
largest wall profile deviation at 0.0625 deg = 2.5e-09 nm
0.125 deg: cold start steps = 45
0.25 deg, grid 21 (spacing 2.73 nm): relative energy error 4.9e-04
0.25 deg, grid 31 (spacing 1.85 nm): relative energy error 9.5e-06
0.25 deg, grid 45 (spacing 1.27 nm): relative energy error 3.7e-08
0.5 deg: contraction factors = 1.00000, 1.00000, 0.86098, 0.75733, 0.75733, 0.72339
0.5 deg: observed factor, random start = 0.86098, steps 95
0.5 deg: observed factor, symmetric start = 0.49150
0.5 deg, 1 MV/cm: <P>/P0 = 0.01249, from energy slope = 0.01249, steps 95
0.25 deg, 1 MV/cm: <P>/P0 = 0.04191, from energy slope = 0.04191, steps 465
nonlocal electrostatic energy / W at 0.125 deg = -0.400 %
bending energy / W at 0.125 deg = 0.00027 %
second star of -1 % of c1 changes wall energy by 3.72 %
peak engineering shear of each layer in a straight wall = 0.756 %
wall width / lattice constant = 38.2
kT at 300 K / (wall energy x width) = 0.0054
every check passed
```
